# Self-energy of a uniformly charged disc and the infinite-sheet limit: a program that tests the result

```python
"""Self-energy of a uniformly charged disc in vacuum.

Result under test: U = 2 sigma^2 R^3 / (3 eps0), hence the energy per area
u = 2 sigma^2 R / (3 pi eps0) grows linearly with the radius R.
sigma: charge per area; eps0: vacuum permittivity; n: holes per area.
Reduced quantities use R = 1; potentials are then in units sigma R / eps0.
Also tested: conducting-disc lower bound, compensation by an opposite disc,
and the energy of a charged sheet in a periodic cell with uniform background.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkm1
from scipy.spatial.distance import pdist

pi = np.pi
eps0, e = const.epsilon_0, const.e
nm = 1e-9


def ring_kernel(r, s):
    """Average of 1/distance from an in-plane point at r to a ring of radius s."""
    return 2 / pi * ellipkm1(((r - s) / (r + s)) ** 2) / (r + s)


def uniform(s):
    return 1.0


def potential(r, density=uniform):
    """Reduced in-plane potential, by summing the rings of the unit disc."""
    def integrand(s):
        return 0.5 * s * density(s) * ring_kernel(r, s)
    total = 0.0
    if r > 0:
        total += quad(integrand, 0, r, epsabs=1e-11, epsrel=1e-10)[0]
    if r < 1:
        total += quad(integrand, r, 1, epsabs=1e-11, epsrel=1e-10)[0]
    return total


def self_energy(density=uniform):
    """Reduced energy U eps0 / (sigma^2 R^3) from half of charge times potential."""
    return quad(lambda r: pi * r * density(r) * potential(r, density),
                0, 1, epsabs=1e-8, epsrel=1e-8)[0]


# The ring kernel against the plain angular average of 1/distance
angular = quad(lambda a: 1 / np.sqrt(0.3**2 + 0.8**2 - 0.48 * np.cos(a)), 0, pi)[0] / pi
assert abs(angular - ring_kernel(0.3, 0.8)) < 1e-9

# Rim potential and self-energy
phi_rim, phi_centre = potential(1.0), potential(0.0)
assert abs(phi_rim - 1 / pi) < 1e-7
assert abs(phi_centre - 0.5) < 1e-9
U_reduced = self_energy()
assert abs(U_reduced - 2 / 3) < 1e-6

# Field just above the centre of a large disc approaches sigma/(2 eps0)
z = 1e-3
axis_field = quad(lambda s: 0.5 * z * s / (s * s + z * z) ** 1.5, 0, 1,
                  points=[z, 10 * z, 100 * z], limit=200)[0]
assert abs(axis_field - 0.5) < 1e-3

# Conducting disc: its charge density gives a constant potential Q/(8 eps0 R)
for r in (0.0, 0.35, 0.7, 0.95):
    def conductor(a, r=r):
        return np.sin(a) * ring_kernel(r, np.sin(a)) / (4 * pi)
    split = np.arcsin(r)
    phi_c = quad(conductor, split, pi / 2, epsabs=1e-10)[0]
    if r > 0:
        phi_c += quad(conductor, 0, split, epsabs=1e-10)[0]
    assert abs(phi_c - 1 / 8) < 1e-6
U_conductor = pi**2 / 16          # Q^2/(16 eps0 R) with Q = pi sigma R^2
for tilt in (-0.5, 0.5, 1.0):     # trial densities with the same total charge
    trial = self_energy(lambda s, t=tilt: 1 + t * (2 * s * s - 1))
    assert trial > U_conductor
assert U_reduced > U_conductor


def overlap_fraction(s, R):
    """Overlap area of two discs displaced by s, divided by the disc area."""
    x = s / (2 * R)
    return 2 / pi * (np.arccos(x) - x * np.sqrt(1 - x * x))


def effective_gap(d, R):
    """Opposite discs at distance d: energy per area is sigma^2 gap/(2 eps0)."""
    def integrand(s):
        h = np.hypot(s, d)
        return overlap_fraction(s, R) * d * d / (h * (h + s))
    edges = [0.0] + [d * 10.0**k for k in range(12) if d * 10.0**k < 2 * R] + [2 * R]
    return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-9)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# Overlap route to the self-energy, and to the interaction of separated discs
overlap_U = pi / 4 * quad(lambda s: overlap_fraction(s, 1.0), 0, 2)[0]
assert abs(overlap_U - U_reduced) < 1e-6
rng = np.random.default_rng(7)
count = 1_000_000


def random_points():
    return np.sqrt(rng.random(count)) * np.exp(2j * pi * rng.random(count))


separation = np.abs(random_points() - random_points())
sampled = np.mean(1 / np.hypot(separation, 0.2))
from_overlap = 8 / pi * U_reduced - 2 * effective_gap(0.2, 1.0)
assert abs(sampled / from_overlap - 1) < 4e-3   # sampling error below 0.1 percent
assert abs(effective_gap(1.0, 1e4) - 1) < 1e-3

# Periodic cell: plane-wave sum without the zero wavevector, cell height 1
G = 2 * pi * np.arange(1, 200001)
cell_sum = np.sum(1 / G**2)       # both signs of G, times one half
assert abs(cell_sum * 24 - 1) < 1e-5

# Worked example: monolayer WSe2 flake with rough typical parameters,
# with the dielectric screening by the layer itself left out
n = 1e16                          # holes per m^2
R0 = 100 * nm
gate = 10 * nm
thickness = 0.65 * nm
mass = 0.45 * const.m_e
temperature = 300.0
breakdown = 1e8                   # V/m, rough
sigma = e * n
F = sigma / eps0                  # V/m; F times a length is eV per hole
slope = U_reduced / pi * F        # eV per hole per metre of radius

print(f"Hole density: {n/1e4:.2e} cm^-2")
print(f"Sheet charge: {sigma*100:.4f} uC/cm2")
print(f"Reduced self-energy U eps0/(sigma^2 R^3), quadrature: {U_reduced:.6f}")
print(f"Reduced rim potential, quadrature: {phi_rim:.6f}")
print(f"Reduced conducting-disc energy: {U_conductor:.6f}")
print(f"Holes on disc, R = 100 nm: {n*pi*R0**2:.1f}")
print(f"Total self-energy, R = 100 nm: {slope*R0*n*pi*R0**2:.1f} eV")
print(f"Centre potential, R = 100 nm: {phi_centre*F*R0:.3f} V")
print(f"Rim potential, R = 100 nm: {phi_rim*F*R0:.3f} V")
print(f"Normal field near centre, each side: {F/2/1e8:.3f} MV/cm")
print(f"Equivalent field height, R = 100 nm: {4*U_reduced/pi*R0/nm:.2f} nm")
for R in (R0, 2 * R0, 4 * R0):
    print(f"R = {R/nm:.0f} nm: areal energy {slope*R*e*n*1e3:.3f} mJ/m2,"
          f" per hole {slope*R:.3f} eV")

# Point charges at fixed density: explicit pair sums on an even spiral
radii, point_energy, shifts = [], [], []
for N in (314, 1257, 5027):
    R = np.sqrt(N / (pi * n))
    k = np.arange(N)
    rho, angle = R * np.sqrt((k + 0.5) / N), k * pi * (3 - np.sqrt(5))
    xy = np.column_stack((rho * np.cos(angle), rho * np.sin(angle)))
    energy = e / (4 * pi * eps0) * np.sum(1 / pdist(xy)) / N
    radii.append(R)
    point_energy.append(energy)
    shifts.append(energy - slope * R)
    print(f"{N} point holes, R = {R/nm:.2f} nm: {energy:.3f} eV per hole,"
          f" shift from smeared {shifts[-1]:.3f} eV")
point_slope = (point_energy[2] - point_energy[0]) / (radii[2] - radii[0])
assert abs(point_slope / slope - 1) < 0.01
assert max(shifts) - min(shifts) < 0.03
print(f"Slope, smeared charge: {slope*nm:.5f} eV per hole per nm")
print(f"Slope, point charges: {point_slope*nm:.5f} eV per hole per nm")

for R in (R0, 10 * R0, 100 * R0):
    print(f"Opposite disc at {gate/nm:.0f} nm, R = {R/nm:.0f} nm:"
          f" {F/2*effective_gap(gate, R):.4f} eV per hole")
print(f"Opposite sheet, infinite radius: {F*gate/2:.4f} eV per hole")
for L in (2 * nm, 4 * nm):
    print(f"Zero-thickness sheet, periodic cell height {L/nm:.0f} nm: {F*L*cell_sum*1e3:.2f} meV per hole")

# Sizes of neglected effects at R = 100 nm
reduction = 1 - U_conductor / U_reduced
print(f"Largest lowering by rearranging smooth charge within the disc: {reduction*100:.2f} percent,"
      f" {reduction*slope*R0:.3f} eV per hole")
mean_gap = quad(lambda x: 2 * (1 - x) * effective_gap(x * thickness, R0) / nm,
                1e-6, 1, epsrel=1e-6)[0] * nm
assert abs(mean_gap / (thickness / 3) - 1) < 0.03
print(f"Layer thickness: {thickness/nm:.2f} nm")
print(f"Lowering by thickness, smeared charge: {F*mean_gap/4*1e3:.2f} meV per hole")

fermi = pi * const.hbar**2 * n / mass
kT = const.k * temperature
mu = np.log(np.expm1(fermi / kT))


def occupation(x):
    return 1 / (np.exp(x - mu) + 1)


filling = quad(occupation, 0, 50)[0]
assert abs(filling * kT / fermi - 1) < 1e-6
kinetic = kT * quad(lambda x: x * occupation(x), 0, 50)[0] / filling
print(f"Hole mass: {mass/const.m_e:.2f} electron masses")
print(f"Fermi energy at zero temperature: {fermi/e*1e3:.2f} meV")
print(f"kT at {temperature:.0f} K: {kT/e*1e3:.2f} meV")
print(f"Ideal-gas mean kinetic energy (no interactions) at {temperature:.0f} K: {kinetic/e*1e3:.2f} meV per hole")

r_edge, step = 1 - thickness / R0, 1e-4
edge_field = F * (potential(r_edge - step) - potential(r_edge + step)) / (2 * step)
print(f"In-plane field of smeared charge one thickness inside the rim: {edge_field/1e8:.3f} MV/cm")
print(f"Rough in-plane breakdown field (input): {breakdown/1e8:.1f} MV/cm")
print(f"Smeared-charge edge field over breakdown field: {edge_field/breakdown:.2f}")
print("OK")
```

Printed output:

```
Hole density: 1.00e+12 cm^-2
Sheet charge: 0.1602 uC/cm2
Reduced self-energy U eps0/(sigma^2 R^3), quadrature: 0.666667
Reduced rim potential, quadrature: 0.318310
Reduced conducting-disc energy: 0.616850
Holes on disc, R = 100 nm: 314.2
Total self-energy, R = 100 nm: 1206.3 eV
Centre potential, R = 100 nm: 9.048 V
Rim potential, R = 100 nm: 5.760 V
Normal field near centre, each side: 0.905 MV/cm
Equivalent field height, R = 100 nm: 84.88 nm
R = 100 nm: areal energy 6.152 mJ/m2, per hole 3.840 eV
R = 200 nm: areal energy 12.304 mJ/m2, per hole 7.680 eV
R = 400 nm: areal energy 24.609 mJ/m2, per hole 15.360 eV
314 point holes, R = 99.97 nm: 3.562 eV per hole, shift from smeared -0.277 eV
1257 point holes, R = 200.03 nm: 7.402 eV per hole, shift from smeared -0.279 eV
5027 point holes, R = 400.02 nm: 15.080 eV per hole, shift from smeared -0.280 eV
Slope, smeared charge: 0.03840 eV per hole per nm
Slope, point charges: 0.03839 eV per hole per nm
Opposite disc at 10 nm, R = 100 nm: 0.7929 eV per hole
Opposite disc at 10 nm, R = 1000 nm: 0.8869 eV per hole
Opposite disc at 10 nm, R = 10000 nm: 0.9023 eV per hole
Opposite sheet, infinite radius: 0.9048 eV per hole
Zero-thickness sheet, periodic cell height 2 nm: 15.08 meV per hole
Zero-thickness sheet, periodic cell height 4 nm: 30.16 meV per hole
Largest lowering by rearranging smooth charge within the disc: 7.47 percent, 0.287 eV per hole
Layer thickness: 0.65 nm
Lowering by thickness, smeared charge: 9.73 meV per hole
Hole mass: 0.45 electron masses
Fermi energy at zero temperature: 5.32 meV
kT at 300 K: 25.85 meV
Ideal-gas mean kinetic energy (no interactions) at 300 K: 27.21 meV per hole
In-plane field of smeared charge one thickness inside the rim: 1.477 MV/cm
Rough in-plane breakdown field (input): 1.0 MV/cm
Smeared-charge edge field over breakdown field: 1.48
OK
```
